# Why Cr(CO)6 dissociates from a charge-transfer state: a curve-crossing model

In a two-state model of Cr(CO)$_6$ excited at 4.40 eV (282 nm), moving the dissociative state at the equilibrium geometry from 4.90 up to 5.61 eV leaves the probability of losing CO within 200 fs above 0.99. Raising the same state by a similar amount, 0.8 eV, in another way cuts that probability to 0.006. The first change keeps the point where the two energy curves cross; the second moves it. The height of the dissociative state above the absorbing one at equilibrium is therefore, within this model, a poor guide to whether CO is lost.

## The question and the model

The lowest singlet excitations of Cr(CO)$_6$ at its octahedral geometry move an electron from the metal $t_{2g}$ orbitals to $\pi^*$ orbitals of CO. These are charge-transfer (CT) states. The ligand-field (LF) excitations, $t_{2g}\to e_g$, fill a metal–carbon antibonding orbital and lie higher. This order is taken here as given by electronic-structure theory.

Let $x$ be the stretch of one Cr–CO bond from equilibrium, with Cr(CO)$_5$ and CO treated as rigid. The diabatic states keep their CT or LF character as $x$ changes. Their energies are

$$V_C=C_0+D\left[1-e^{-a(x-d)}\right]^2,\qquad V_L=A+Be^{-\beta x}.$$

Light puts the molecule suddenly on $V_C$ at $x=0$. Energies are in eV, lengths in Å, times in fs.

The parameters are rough values in the regime of Cr(CO)$_6$, not results of a calculation on the molecule. The CT curve has $D=1.5$ eV, $d=0.08$ Å and force constant $k=13$ eV/Å$^2$ at its minimum. Since $V_C''(d)=2Da^2=k$, we have $a=\sqrt{k/2D}=2.08$ Å$^{-1}$. The vertical energy of 4.40 eV then fixes $C_0=4.351$ eV. The LF curve has $A=3.5$ eV, $B=1.4$ eV and $\beta=2$ Å$^{-1}$, so $V_L(0)=4.90$ eV.

The reduced mass of CO against Cr(CO)$_5$ is $\mu=24.4$ u. With the same $k$ for the ground-state bond, $\omega=\sqrt{k/\mu}$ gives a period of 87.7 fs and a quantum $\hbar\omega=0.0471$ eV. The standard deviation of $x$ in the ground state is

$$s=\sqrt{\frac{\hbar}{2\mu\omega}}=\sqrt{\frac{\hbar\omega}{2k}}=\sqrt{\frac{0.0471}{26}}=0.043\ \text{Å}.$$

## First contribution: the antibonding orbital

Place the metal $d$ level at zero and six $\sigma$ donor orbitals at $-\Delta_d$. A donor at polar angle $\theta$ couples to $d_{z^2}$ with strength $t(3\cos^2\theta-1)/2$: $t$ on the axis and $-t/2$ in the equatorial plane. To second order each donor raises the $d$ level by its squared coupling over $\Delta_d$. If the squared coupling of the leaving axial ligand falls to a fraction $f$ of its initial value, then with $e_\sigma=t^2/\Delta_d$

$$\delta E(z^2)=e_\sigma\left[1+f+4\cdot\tfrac14\right]=(2+f)\,e_\sigma .$$

The equatorial terms that would mix $d_{z^2}$ with $d_{x^2-y^2}$ have alternating signs and cancel. Diagonalizing the full matrix of five $d$ and six donor orbitals, with $\Delta_d=10$ eV and $t=0.5$ eV, gives 2.978, 2.485 and 1.990 $e_\sigma$ for $f=1$, $0.5$ and $0$. The second-order values are 3, 2.5 and 2.

For weak coupling, losing the ligand thus lowers the antibonding orbital by a third of its shift. The shift in this example is only 0.07 eV. At $t=4$ eV, where it is 3.5 eV, the same matrix gives a loss of 28%. In both cases the orbital falls, which lowers the LF excitation energy. The total LF energy is the ground-state energy plus this excitation energy, and the ground state rises as the bond breaks. The LF curve is repulsive if the fall outweighs the rise. The orbital argument gives the direction of the fall; that it wins, by $B=1.4$ eV in total, is an input of the model.

## Second contribution: a coupling that needs distortion

The CT states considered here put the electron into a combination of $\pi^*$ orbitals that is odd under inversion. At the octahedral geometry these states are odd and LF states are even. The electronic Hamiltonian is even there, so the coupling $W$ vanishes at $x=0$. Stretching one bond removes the inversion centre and leaves the group $C_{4v}$, in which

$$T_{1u}\to A_1+E,\quad T_{2u}\to B_1+E,\quad T_{1g}\to A_2+E,\quad T_{2g}\to B_2+E.$$

Each odd–even pair now shares one species, $E$. The excitation from $d_{xz},d_{yz}$ into $d_{z^2}$ also has $E$ symmetry, so the LF state that profits from the orbital fall is one that can couple. Stretching two opposite bonds equally keeps the inversion centre and gives no coupling. Character sums over the symmetry operations confirm the count for all four pairs: zero shared species in the octahedron and with two opposite bonds stretched, one with a single bond stretched.

Symmetry permits the coupling but does not fix its size. The model takes

$$W(x)=\lambda x\,e^{-x^2/\ell^2},\qquad \lambda=1\ \text{eV/Å},\quad \ell=0.5\ \text{Å},$$

linear at first and fading as the fragments separate. The argument covers CT states of $T_{1u}$ or $T_{2u}$ type. Some other odd states have no $E$ component but can still couple when one bond stretches: $A_{2u}\to B_2$ and $E_u\to A_2+B_2$ share $B_2$ with $T_{2g}$, which contains the excitation from $d_{xy}$ into $d_{z^2}$.

**Coupling without motion.** For short times $t$ the amplitude passed to the LF state is $-(it/\hbar)W\psi_0$, where $\psi_0$ is the initial vibrational function. Its norm gives the LF population

$$P_L=\frac{\langle W^2\rangle t^2}{\hbar^2},\qquad \langle W^2\rangle=\frac{\lambda^2}{\sqrt{2\pi}\,s}\int x^2e^{-2x^2/\ell^2}e^{-x^2/2s^2}dx .$$

The two exponentials combine into a Gaussian of variance $\sigma^2=s^2/(1+4s^2/\ell^2)$. The integral is $\sqrt{2\pi}\,\sigma^3$, hence

$$\langle W^2\rangle=\lambda^2\frac{\sigma^3}{s}=\lambda^2s^2\left(1+\frac{4s^2}{\ell^2}\right)^{-3/2}.$$

At 0.5 fs this gives $P_L=0.00100$, and the full propagation described below gives 0.00099. The formula ignores the phase that builds up across the gap $\Delta_0=V_L(0)-V_C(0)=0.5$ eV. Including it multiplies $P_L$ by $(\sin u/u)^2\approx1-u^2/3$ with $u=\Delta_0t/2\hbar=0.19$, a reduction of 1.2%, which is most of the difference.

With the nuclei frozen the growth would soon stop. A two-level system with gap $\Delta_0$ and coupling $W$ transfers at most $4W^2/(\Delta_0^2+4W^2)$. With $\langle W^2\rangle=0.0017$ eV$^2$ this is about 3%. Coupling alone does not empty the CT state.

## Third contribution: the push on the CT curve

The CT state has a slightly longer equilibrium bond, so the molecule starts on a slope. With $g=e^{ad}=1.181$,

$$V_C'(0)=2Da(1-g)g=-1.34\ \text{eV/Å}.$$

The bond begins to lengthen at once. The coupling does not start this motion. To see this, take the eigenvalues of the two-state problem from $(V_C-E)(V_L-E)=W^2$. The lower one is

$$E_-=\frac{V_C+V_L}{2}-\sqrt{\left(\frac{V_L-V_C}{2}\right)^2+W^2}.$$

Near $x=0$, where $W$ is small, expanding the root gives $E_-\approx V_C-W^2/(V_L-V_C)$. Since $W^2\approx\lambda^2x^2$, the slope at $x=0$ is that of $V_C$, and the curvature is

$$E_-''(0)=V_C''(0)-\frac{2\lambda^2}{\Delta_0},\qquad V_C''(0)=k(2g^2-g)=20.9\ \text{eV/Å}^2 .$$

The second term is $-4.0$ eV/Å$^2$, leaving 16.9. The coupling softens the bond at the starting point without making it unstable there.

**Motion without coupling.** With $\lambda=0$ the molecule swings in the CT well. The calculated dissociation probability at 200 fs is 0.0000. Neither motion without coupling nor coupling without motion suffices.

## Fourth contribution: the crossing

Setting $V_C=V_L$ gives $x_c=0.205$ Å. From the LF side,

$$E_x=3.5+1.4\,e^{-2(0.2049)}=4.429\ \text{eV},$$

which is 0.03 eV above the vertical CT energy. The coupling there is $W_c=0.173$ eV, so $E_-(x_c)=E_x-W_c=4.256$ eV. A stretch of 0.2 Å has cancelled the whole vertical gap of 0.5 eV: $V_L$ has fallen by 0.47 eV, and $V_C$, after passing its minimum, stands 0.03 eV above its starting value.

The highest point of the lower surface beyond $x=d$ can be bracketed. The square root is at least $|V_L-V_C|/2$, so $E_-$ never exceeds the smaller of $V_C$ and $V_L$. Between $d$ and $x_c$ the CT curve rises to $E_x$; beyond $x_c$ the LF curve falls from $E_x$. Thus $E_-\le E_x$ everywhere beyond $d$, while at $x_c$ it equals $E_x-|W_c|$:

$$E_x-|W_c|\le E_{\text{top}}\le E_x .$$

If $E_x$ lies below the starting energy, the path is open for any coupling, as far as energy goes. If $E_x-|W_c|$ lies above it, the path is classically closed. Here 4.40 eV falls between 4.256 and 4.429 eV, so the shape of $E_-$ must be examined. Evaluated up to 3 Å, it runs downhill all the way from $x=0$ for $\lambda$ between about 0.64 and 2.4 eV/Å. A stronger coupling, fading with distance, leaves a well on the way out. The chosen value of 1 eV/Å lies inside the downhill range.

**Staying on the lower surface.** A fast molecule could keep its CT character through the crossing and swing back. Write the adiabatic states as the diabatic pair rotated by an angle $\theta$, with $\cot2\theta=\delta/2W$ and $\delta=V_C-V_L$. Differentiation gives

$$-\frac{2\theta'}{\sin^22\theta}=\frac{\delta'}{2W}-\frac{\delta W'}{2W^2}.$$

At the crossing $\delta=0$ and $\sin2\theta=1$, so $|\theta'|=|\delta'|/4|W_c|$. A molecule moving at speed $v$ feels an effective coupling $\hbar v|\theta'|$ between surfaces that are $2|W_c|$ apart. Their ratio is

$$r=\frac{\hbar v|\delta'|}{8W_c^2}.$$

Energy conservation, with $\mu=k/\omega^2$, gives

$$v=\omega\sqrt{\frac{2(4.400-4.256)}{k}}=0.0107\ \text{Å/fs}.$$

With $|\delta'|=2.96$ eV/Å and $\hbar=0.658$ eV fs, $r=0.087$. The passage is nearly adiabatic: in the full propagation the upper surface never holds more than 2.3% of the population. The sudden start on the CT curve already places 0.9% there, the maximum comes near 24 fs, before the crossing is reached, and about 0.7% remains afterwards.

## How long it takes

A classical molecule starting at rest at $x=0$ on the lower surface reaches $X$ after

$$t(X)=\int_0^X\frac{dx}{\sqrt{2[4.40-E_-(x)]/\mu}} .$$

The integrand diverges as $x^{-1/2}$ at the start, because the slope there is not zero, and the integral is finite. It gives 33 fs to the crossing and 77 fs to $x=1$ Å, where the bond is counted as broken.

The quantum calculation solves the time-dependent Schrödinger equation for both states together, starting from the ground-state Gaussian on the CT curve. The LF population reaches one half at 33 fs, and half of the packet lies beyond 1 Å at 74 fs. The classical time to 1 Å is 4% longer than the quantum one. As a test of the propagation, the Hamiltonian was also diagonalized on a different grid; the LF populations at 60 fs are 0.96643 and 0.96642.

Dissociation thus takes 0.85 of a Cr–C period. The crossing is met on the first outward swing. With a single coordinate, the push acts along the breaking bond by construction; in a real molecule it can be spread over several bonds.

## Weighing the contributions

The table gives the probability that $x>1$ Å at 200 fs. Everything not named is held at its original value.

| Change | Probability |
|---|---|
| none ($\lambda=1$ eV/Å) | 0.993 |
| $\lambda=0.5$ eV/Å | 0.939 |
| $\lambda=0.25$ eV/Å | 0.640 |
| $\lambda=0$ | 0.000 |
| LF raised by 0.8 eV | 0.006 |
| steeper LF, same crossing | 0.999 |

*Coupling strength.* At $\lambda=0.5$ eV/Å the path is no longer downhill throughout, yet most molecules dissociate. The formula for $E_-$ gives 4.346 eV at 0.08 Å and 4.354 eV at 0.165 Å. This small rise stays below the starting energy of 4.40 eV. At $\lambda=0.25$ eV/Å the lower surface at the crossing is at $4.429-0.043=4.386$ eV, barely below the start. The ratio $r$ changes by a factor 16 from $W_c^2$ and by $\sqrt{0.014/0.144}=0.31$ from the lower speed, and becomes about 0.43. The passage is then neither energetically easy nor adiabatic; the calculation does not separate the two losses.

*Crossing energy.* Raising the whole LF curve by 0.8 eV moves the crossing to 4.83 eV. The coupling there is 0.19 eV, so the lower surface still stands at 4.64 eV, 0.24 eV above the vertical energy. The products, now at 4.3 eV, remain below 4.40 eV. The overall energy balance permits dissociation, but the barrier prevents it on this time scale.

*Vertical gap.* The steeper curve has $\beta=4$ Å$^{-1}$, with $B$ chosen to keep $x_c$, $E_x$ and the products unchanged. The vertical gap grows from 0.5 to 1.2 eV and the probability stays near one. Within this model the vertical order matters mainly through its effect on the crossing, and a steeper LF curve can keep the crossing in place while the vertical gap grows. This has a limit: with the same crossing, the probability is above 0.98 for $\beta$ values of 3 to 8 Å$^{-1}$ but falls to 0.95 at 12 Å$^{-1}$.

## What the model leaves out

The largest omission tested is the relaxation of the other five bonds. If each also lengthens by $d$, the energy of the CT state falls by $5(4.400-4.351)=0.25$ eV. A simple estimate lowers the CT curve by this amount from the start and leaves the LF curve where it is. It also leaves the coupling unchanged, although stretching the opposite bond as well would weaken it. The probability falls from 0.993 to 0.973. The same run describes a CT state of suitable symmetry lying 0.25 eV lower, with an unchanged curve shape. It is not a worst case for the relaxation. If the LF state prefers the original length of the other five bonds, stretching them by $d$ raises it by $5kd^2/2=0.21$ eV. Together with the lowering of the CT curve, this brings the probability down to 0.42.

At 300 K the bond vibration holds 0.19 quanta on average. The variance of $x$ grows by $1+2(0.19)=1.38$ and the width by a factor 1.18, to 0.050 Å, still far short of $x_c$.

Spin–orbit coupling can divert population to triplets. For a rough coupling of 0.03 eV and a fixed gap of 0.3 eV, the two-level formula used above allows at most 4%. A triplet that crosses the singlet along the path can take more.

Fluorescence cannot compete. An oscillating electron radiates $e^2\langle\ddot{x}_e^2\rangle/6\pi\varepsilon_0c^3$, where $x_e$ is its displacement. Dividing by its energy gives the decay rate $e^2\omega_p^2/6\pi\varepsilon_0m_ec^3$ at light frequency $\omega_p$. At 4.40 eV this classical lifetime is 3.6 ns, about 50,000 times the dissociation time. The lifetime of a real state depends on its oscillator strength, and a weak transition radiates more slowly.

## The real precursor

Cr(CO)$_6$ vapour is used to deposit chromium-containing films with ultraviolet light. It has a charge-transfer band near 280 nm, and the first CO is lost in roughly 100 fs or less. The model time of 74 fs is of that size, but it follows from chosen parameters and is no prediction. Among the uncertain ones are $\lambda$ and the LF curve; the table shows how the result responds to some changes in them. With the vertical CT energy held fixed, the displacement $d$ matters little between 0.04 and 0.16 Å, but at $d=0$ the probability is only 0.64. The assumption that real molecules break most plainly is that a single bond moves. Relaxation of the other five bonds lowers the probability by 0.02 if the LF energy is unaffected, but by 0.57 if the LF state is strained as described above. These estimates cover only the energy; the loss of coupling when opposite bonds stretch together could reduce the probability further. Shorter wavelengths reach higher states outside the model. The model also leaves out molecules adsorbed on a metal surface, which can lose their excitation to the metal, and the later return of Cr(CO)$_5$ to its ground state. The probabilities here are not film-growth yields, which also depend on further CO loss and on recombination.

For a related carbonyl, the quantity to compute is the lower surface along one metal–carbon bond, from the vertical geometry to beyond the crossing. If the motion stays mainly along that bond, fast loss of CO is expected when the surface stays well below the starting energy without a deep well, the initial force lengthens the bond, and $r$ is small. The list of vertical excitation energies contains none of these three. "Well below" means by more than the spread in the packet's starting energy, which is about $|V_C'(0)|s=0.06$ eV from the slope alone and 0.075 eV in full. The start meant here is the classical value of 4.40 eV; the mean energy of the packet is 4.43 eV, because it also carries kinetic energy and samples the curvature of $V_C$. If the LF curve is raised by 0.4 eV, the surface peaks only 0.003 eV below the start, and the probability is 0.63. The numerical output follows.

## Computed results

```
Vertical CT energy: 4.40 eV = 281.8 nm
Vertical LF energy: 4.90 eV; LF products: 3.50 eV
LF amplitude B: 1.40 eV; beta: 2.0 1/angstrom
CT force constant: 13.0 eV/angstrom^2
CT depth D: 1.50 eV; displacement d: 0.08 angstrom
CT Morse a: 2.082 1/angstrom; floor: 4.351 eV
Coupling slope: 1.00 eV/angstrom; range: 0.50 angstrom
Reduced mass: 24.44 u
Cr-C period: 87.7 fs; quantum: 0.0471 eV
Ground-state width: 0.0426 angstrom
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g Oh: 0, 0, 0, 0
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g D4h: 0, 0, 0, 0
Shared irreps T1u/T1g,T1u/T2g,T2u/T1g,T2u/T2g C4v: 1, 1, 1, 1
d(z2) shift/e_sigma at f=1, 0.5, 0: 2.978, 2.485, 1.990
Crossing: x = 0.2049 angstrom, energy 4.4293 eV
Coupling at crossing: 0.1732 eV
Lower surface at crossing: 4.2561 eV
Smallest slope for downhill path: 0.637 eV/angstrom
Curvature at x=0, CT: 20.92 eV/angstrom^2
Curvature at x=0, lower surface: 16.92 eV/angstrom^2
Slope difference at crossing: 2.961 eV/angstrom
Speed at crossing: 0.01066 angstrom/fs
Derivative coupling: 4.274 1/angstrom
Nonadiabatic ratio: 0.0865
Largest upper-surface population: 0.0230
LF population at 0.5 fs, formula: 0.001002
LF population at 0.5 fs, packet: 0.000988
Classical time to crossing: 33.3 fs
LF population reaches one half: 32.9 fs
Classical time to x=1.0 angstrom: 77.0 fs
Half of packet beyond 1.0 angstrom: 74.2 fs
LF population at 60 fs, split: 0.96643
LF population at 60 fs, diagonalized: 0.96642
Yield at 200 fs, slope 0.00 eV/angstrom: 0.0000
Yield at 200 fs, slope 0.25 eV/angstrom: 0.6396
Yield at 200 fs, slope 0.50 eV/angstrom: 0.9394
Yield at 200 fs, slope 1.00 eV/angstrom: 0.9932
LF raised by 0.8 eV: crossing 4.833 eV, yield 0.0061
Steep LF beta: 4.0 1/angstrom; vertical LF 5.609 eV
Steep LF, same crossing: yield 0.9986
Five-bond relaxation: 0.246 eV; yield 0.9729
Thermal quanta at 300 K: 0.192; kT: 0.0259 eV
Rough spin-orbit coupling: 0.03 eV; gap: 0.30 eV
Largest triplet population: 0.0385
Classical radiative lifetime: 3.57 ns
Dissociation/radiative time: 2.08e-05
```
